Working notes: second-harmonic sources of a free-electron metal

Conventions. I use SI units, electron charge −e with e > 0, and fields E(t) = E exp(−iωt) + c.c.; second-order quantities carry exp(−2iωt) + c.c. in the same way. The metal fills z < 0, so z points outward. Deep inside, the electron density is N. The electrons are a cold, collisionless fluid: I drop pressure and damping, and ω means ω + i0 (adiabatic switching). I write ε = 1 − u_b and ε₂ = 1 − u_b/4 for the dielectric functions at ω and 2ω, with u_b = ωp²/ω² and ωp² = Ne²/(ε₀m). Surface sources are taken to leading order in the thickness of the surface layer over the wavelength. The source is what remains after the linear response to the 2ω field has been put into ε₂.

PROBLEM 1. The bulk source

Find the second-order polarization where the density is uniform and ∇·E = 0.

Solution. The Euler equation is

m[∂v/∂t + (v·∇)v] = −e(E + v×B).

At first order v₁ = −ieE/(mω), and Faraday's law gives B₁ = ∇×E/(iω). Continuity with ∇·E = 0 gives n₁ = 0. At second order I insert both fields:

−2iωm v₂ = −m(v₁·∇)v₁ − e v₁×B₁
= (e²/mω²)[(E·∇)E + E×(∇×E)]
= (e²/2mω²) ∇(E·E).

Hence v₂ = ie²∇(E·E)/(4m²ω³). With n₁ = 0 the current is J₂ = −eNv₂, and P₂ = J₂/(−2iω), so

P₂ = γ∇(E·E), γ = Ne³/(8m²ω⁴).

I write the coefficient as dγ; the fluid has d = 1.

PROBLEM 2. The tangential surface source

The density falls smoothly from N to 0 in a thin layer. Find the tangential surface polarization in terms of the field E just beneath the layer.

Solution. The first-order displacement beneath the layer is ξ = eE/(mω²). Across the layer, continuity reads n₁ = −∂(n₀ξ_z)/∂z, so the layer collects

∫n₁ dz = Nξ_z

electrons per area. E_x is continuous, so they all move with v_x = −iωξ_x. The other part of the current, n₀v₂ₓ, stays finite, and its integral vanishes with the thickness. The surface current is therefore K_x = −e(Nξ_z)(−iωξ_x), and dividing by −2iω gives

P_x = −eNξ_xξ_z/2 = −4γE_xE_z.

I define the Rudnick–Stern parameter b by P_x = 4bγE_xE_z. Then b = −1, whatever the shape of the profile.

PROBLEM 3. The normal surface source

Define a(ω) by P_z = 2aγE_z², with P_z the total normal dipole per area and E_z again the field beneath the layer. Find a for a positive background whose density equals n₀(z), so that the layer is neutral at rest.

Solution. I label each electron sheet by its rest position z and let it move to z + ξ. The charge carried past the sheet's new position gives the polarization there, −e∫n₀ dz′ from z to z + ξ. Since ε₀E_z + P_z equals ε₀E_out through the layer,

m ∂²ξ/∂t² = −eE_out − (e²/ε₀)∫n₀ dz′.

I expand the integral as n₀ξ + n₀′ξ²/2, for displacements small against the profile width. With u(z) = e²n₀(z)/(ε₀mω²) and no imposed E_out at 2ω:

ξ₁ = eE_out/[mω²(1 − u)],
ξ₂ = u′ξ₁²/[2(4 − u)].

At a fixed point in space, the second-order polarization follows from the same count of carried charge:

P(z) = −e[n₀ξ₂ − ½ d(n₀ξ₁²)/dz].

Integrating from the metal to vacuum, with ξ now the displacement beneath the layer,

P_z = −e[½Nξ_z² + ∫n₀ξ₂ dz].

Tangential fields and the magnetic force give finite densities in the layer, so they add nothing at this order; in particular there is no surface term P_z ∝ E_x².

In the last integral I change variable from z to u and use E_out = εE_z. The profile shape drops out:

a = −2 + (2ε²/u_b) ∫₀^{u_b} u du/[(4 − u)(1 − u)²].

Partial fractions give (4/9) ln(ε/ε₂) + u_b/(3ε) for the integral, so

a(ω) = −2 + 2ε/3 + [8ε²/(9u_b)] ln(ε/ε₂).

The logarithm means ln ε − ln ε₂. Because ω carries +i0, the path runs just below the real u axis. For 2ω < ωp both logarithms have phase π, the phases cancel, and a is real.

PROBLEM 4. What reflection can see

Find the reflected p-polarized wave at Ω = 2ω for tangential wave number K, and show how γ enters.

Solution. Write φ = dγE·E. The bulk source ∇φ is a gradient, so the field E_p = −∇φ/(ε₀ε₂) solves Maxwell's equations inside the metal with zero magnetic field and zero displacement. What is left is a free wave. Let h be the amplitude of H_y in vacuum and h′ that of the free wave in the metal, with normal wave numbers W and w.

The surface dipole makes E_x jump by −iKP_z/ε₀, and the surface current makes H_y jump by iΩP_x. Matching at z = 0:

Wh + (w/ε₂)h′ = −iKΩ(P_z + φ/ε₂),
h − h′ = iΩP_x.

Eliminating h′:

h = iΩ[wP_x − K(ε₂P_z + φ)]/(ε₂W + w).

So the bulk term acts as a normal surface dipole φ/ε₂. For an isotropic surface, let χ_zzz multiply E_z² and χ_zxx multiply E_x² + E_y² in P_z. Reflection contains

χ_zzz + dγ/ε₂ and χ_zxx + dγ/ε₂.

If I raise dγ by δ and lower both surface elements by δ/ε₂, h is unchanged at every angle and input polarization. The s-polarized output is unchanged too, since φ does not vary along y. Reflection of a single incident plane wave therefore cannot separate γ from the surface elements. The fluid model does assign them separately: χ_zzz = 2aγ, χ_zxx = 0, d = 1.

PROBLEM 5. A model jellium surface

Take a model jellium with the assumed density parameter r_s = 5, and the graded edge of Problem 3. The incident light is p-polarized, with photon energy 1.17 eV and angle of incidence 60°. Find the three contributions and the reflected second-harmonic intensity.

Solution. With the Bohr radius a₀, N = 3/[4π(r_s a₀)³] = 1.29 × 10²² cm⁻³, and ħωp = 4.22 eV. The second harmonic, at 2.34 eV, lies below this, so a is real. Then

ε = −12.0, ε₂ = −2.25,
γ = 8.00 × 10⁻³¹ C m/V²,
a = 6.47, b = −1, d = 1.

Let s and C be the sine and cosine of the angle of incidence, κ₁ = √(s² − ε) and κ₂ = √(s² − ε₂). The inner wave numbers along z are iκ₁ω/c at ω and iκ₂Ω/c at 2ω, while K = sΩ/c and W = CΩ/c. Transversality gives E_z/E_x = s/(iκ₁). Inserting the sources into Problem 4,

h = iΩγE_x² F/(ε₂C + iκ₂), F = F_a + F_b + F_d,

F_a = 2aε₂s³/κ₁² = −1.48,
F_b = 4bsκ₂/κ₁ = −1.68,
F_d = −ds(1 − s²/κ₁²) = −0.815.

All three have the same sign and add up to F = −3.98.

The share F_d/F = 20.5 percent is a share within the model's bookkeeping. I can set d = 0 and add γ/ε₂ = −0.445 γ to both χ_zzz and χ_zxx; F then stays the same. The combinations that reflection contains are

χ_zzz + γ/ε₂ = 12.5 γ,
χ_zxx + γ/ε₂ = −0.445 γ.

For the intensity I match the linear fields at the surface, which gives |E_x| = t|E₀| with t = 2Cκ₁/|εC + iκ₁| = 0.512, where E₀ is the incident amplitude. In my convention I(ω) = 2ε₀c|E₀|² and I(2ω) = 2|h|²/(ε₀c), so

I(2ω)/I(ω)² = (Ωγt²F)²/[2(ε₀c)³|ε₂C + iκ₂|²] = 5.51 × 10⁻¹⁹ cm²/W.

This value belongs to the cold fluid with a graded edge. Its reflected field contains the bulk γ through the two combinations above.